# Why MgO is doubly ionic although free O²⁻ is unbound: verification in Python

```python
"""Why the ionic model of MgO prefers Mg2+ O2- to Mg+ O-.

Result under test: the doubly charged rocksalt lattice is lower when
    3 M / R > I2 + A2(R) + W2(R) - W1(R)        (atomic units)
M  : Madelung constant for nearest-neighbour distance R
I2 : second ionization energy of Mg
A2 : self-energy of O2- in the crystal minus the energy of free O-
W2, W1 : short-range energies of the doubly and singly charged lattices
O2- is stabilised by a Watson sphere: a shell of charge +2, radius R/M.
Its attraction is removed from the self-energy. Ions are frozen and
short-range energies are pair-additive Hartree-Fock (HF) values.
"""
import numpy as np
from scipy import constants
from scipy.linalg import block_diag
from scipy.optimize import brentq, minimize_scalar
from pyscf import cc, gto, scf

EV = constants.physical_constants["Hartree energy in eV"][0]
ANG = constants.physical_constants["Bohr radius"][0] * 1e10


def show(label, value, unit="", digits=3):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


def angular_grid(n):
    """Directions and weights (sum 1) for averages over a sphere."""
    x, w = np.polynomial.legendre.leggauss(n)
    phi = np.pi * np.arange(2 * n) / n
    cos_t, ph = np.meshgrid(x, phi, indexing="ij")
    sin_t = np.sqrt(1 - cos_t**2)
    points = np.stack([sin_t * np.cos(ph), sin_t * np.sin(ph), cos_t], -1)
    return points.reshape(-1, 3), np.repeat(w / 2, 2 * n) / (2 * n)


# ---------- Madelung constant and the potential around an anion ----------
def lattice_cluster(size):
    """Charges around an anion (cations +1), boundary charges fractional."""
    k = np.arange(-size, size + 1)
    edge = np.where(np.abs(k) == size, 0.5, 1.0)
    grid = np.stack(np.meshgrid(k, k, k, indexing="ij"), -1).reshape(-1, 3)
    weight = np.einsum("i,j,k->ijk", edge, edge, edge).ravel()
    charge = np.where(grid.sum(1) % 2 == 0, -1.0, 1.0) * weight
    keep = np.any(grid != 0, axis=1)
    return grid[keep].astype(float), charge[keep]


odd = np.arange(1, 30, 2)
root = np.sqrt(odd[:, None]**2 + odd[None, :]**2)
MADELUNG = 12 * np.pi * np.sum(1 / np.cosh(np.pi * root / 2)**2)
sites, charges = lattice_cluster(24)
madelung_direct = np.sum(charges / np.linalg.norm(sites, axis=1))
assert abs(madelung_direct - MADELUNG) < 1e-4

sites, charges = lattice_cluster(6)
center_potential = np.sum(charges / np.linalg.norm(sites, axis=1))
directions, dir_weights = angular_grid(24)


def averaged_potential(radius):
    total = np.zeros(len(directions))
    for site, charge in zip(sites, charges):
        total += charge / np.linalg.norm(radius * directions - site, axis=1)
    return dir_weights @ total


average_inside = averaged_potential(0.6)
average_outside = averaged_potential(1.2)
assert abs(average_inside - center_potential) < 1e-6
assert abs(average_outside - (center_potential - 6 * (1 - 1 / 1.2))) < 1e-2

# ---------- atoms, ions and determinants ----------
O_FULL = gto.basis.load("aug-cc-pvtz", "O")
MG_FULL = gto.basis.load("def2-tzvpp", "Mg")
O_SP = [shell for shell in O_FULL if shell[0] <= 1]
MG_SP = [shell for shell in MG_FULL if shell[0] <= 1]
SP_BASIS = {"O": O_SP, "Mg": MG_SP}


def atom(symbol, charge, spin, basis):
    return gto.M(atom=[[symbol, (0., 0., 0.)]], basis={symbol: basis},
                 charge=charge, spin=spin, unit="Bohr", verbose=0)


def solve(mol, potential=None):
    mf = scf.RHF(mol) if mol.spin == 0 else scf.UHF(mol)
    if potential is not None:
        core = mf.get_hcore() + potential
        mf.get_hcore = lambda *args, **kwargs: core
    mf.conv_tol = 1e-10
    mf.max_cycle = 300
    mf.chkfile = None
    mf.kernel()
    assert mf.converged
    return mf


def ccsd_energy(mf, frozen):
    calc = cc.CCSD(mf, frozen=frozen)
    calc.conv_tol = 1e-9
    calc.max_cycle = 100
    calc.kernel()
    assert calc.converged
    return calc.e_tot


def occupied(mf):
    if mf.mol.spin == 0:
        c = mf.mo_coeff[:, mf.mo_occ > 0]
        return c, c
    return tuple(c[:, n > 0] for c, n in zip(mf.mo_coeff, mf.mo_occ))


def determinant_energy(mol, orbitals):
    """Free-Hamiltonian energy of a determinant of nonorthogonal orbitals."""
    s = mol.intor("int1e_ovlp")
    h = mol.intor("int1e_kin") + mol.intor("int1e_nuc")
    dm = np.array([c @ np.linalg.solve(c.T @ s @ c, c.T) for c in orbitals])
    vj, vk = scf.hf.get_jk(mol, dm)
    total = dm[0] + dm[1]
    energy = np.sum(total * h) + 0.5 * np.sum(total * (vj[0] + vj[1]))
    return energy - 0.5 * np.sum(dm * vk) + mol.energy_nuc()


def make_ion(mf):
    orbitals = occupied(mf)
    return {"symbol": mf.mol.atom_pure_symbol(0), "charge": mf.mol.charge,
            "orbitals": orbitals,
            "energy": determinant_energy(mf.mol, orbitals)}


def short_range(a, b, vector, flip=False):
    """Frozen-pair interaction beyond that of two point charges."""
    mol = gto.M(atom=[[a["symbol"], (0., 0., 0.)],
                      [b["symbol"], tuple(float(x) for x in vector)]],
                basis=SP_BASIS, unit="Bohr", verbose=0)
    b_orb = b["orbitals"][::-1] if flip else b["orbitals"]
    orbitals = [block_diag(x, y) for x, y in zip(a["orbitals"], b_orb)]
    point = a["charge"] * b["charge"] / np.linalg.norm(vector)
    return determinant_energy(mol, orbitals) - a["energy"] - b["energy"] - point


def watson_matrix(mol, radius, shell_charge=2.0):
    """Electron potential -Q/max(r, radius) in the atomic basis."""
    x, w = np.polynomial.legendre.leggauss(160)
    r = radius + 20 * (x + 1)
    dirs, dw = angular_grid(8)
    points = (r[:, None, None] * dirs[None]).reshape(-1, 3)
    radial = 20 * w * r**2 * 4 * np.pi * shell_charge * (1 / radius - 1 / r)
    weight = np.outer(radial, dw).ravel()
    ao = mol.eval_gto("GTOval_sph", points)
    inside = -shell_charge / radius * mol.intor("int1e_ovlp")
    return inside + ao.T @ (weight[:, None] * ao)


mf_o = solve(atom("O", 0, 2, O_SP))
mf_om = solve(atom("O", -1, 1, O_SP))
mf_mg = solve(atom("Mg", 0, 0, MG_SP))
mf_mgp = solve(atom("Mg", 1, 1, MG_SP))
mf_mgpp = solve(atom("Mg", 2, 0, MG_SP))
o_minus, mg_plus, mg_2plus = map(make_ion, (mf_om, mf_mgp, mf_mgpp))
assert abs(o_minus["energy"] - mf_om.e_tot) < 1e-7

# ---------- free O2-: compact state against a departing electron ----------
oxide_mol = atom("O", -2, 0, O_SP)
oxide_mol_wide = atom("O", -2, 0, O_SP + [[1, [0.02, 1.0]]])
free = solve(oxide_mol)
free_wide = solve(oxide_mol_wide)


def homo(mf):
    return mf.mo_energy[mf.mo_occ > 0].max()


def rms_radius(mf):
    return np.sqrt(np.sum(mf.make_rdm1() * mf.mol.intor("int1e_r2")) / 10)


escape = {}
for exponent in (1e-5, 1e-6):
    gaussian = [[0, [exponent, 1.0]]]
    big = atom("O", 0, 0, O_SP + gaussian)
    lone = atom("H", 0, 1, gaussian)
    s_big = big.intor("int1e_ovlp")
    to_big = np.linalg.solve(
        s_big, gto.intor_cross("int1e_ovlp", big, mf_om.mol))
    far = np.linalg.solve(s_big, gto.intor_cross("int1e_ovlp", big, lone))
    up, down = o_minus["orbitals"]
    energy = determinant_energy(
        big, (np.hstack([to_big @ up, far]), to_big @ down))
    escape[exponent] = energy - mf_om.e_tot
    law = 1.5 * exponent + 2 * np.sqrt(2 * exponent / np.pi)
    assert abs(escape[exponent] / law - 1) < 0.02
assert free.e_tot - mf_om.e_tot > escape[1e-5] > escape[1e-6] > 0
assert homo(free) > 0 and homo(free_wide) > 0

# ---------- Watson potential against an explicit shell of charges ----------
test_radius = 2.3
shell_dirs, shell_weights = angular_grid(8)
explicit = np.zeros((oxide_mol.nao_nr(),) * 2)
for direction, weight in zip(shell_dirs, shell_weights):
    with oxide_mol.with_rinv_origin(test_radius * direction):
        explicit -= 2 * weight * oxide_mol.intor("int1e_rinv")
assert np.abs(explicit - watson_matrix(oxide_mol, test_radius)).max() < 1e-5


# ---------- doubly charged lattice, HF frozen-ion model ----------
def doubly_charged(distance, sphere_scale=1.0):
    radius = sphere_scale * distance / MADELUNG
    oxide = make_ion(solve(oxide_mol, watson_matrix(oxide_mol, radius)))
    w_mgo = short_range(mg_2plus, oxide, (0, 0, distance))
    w_oo = short_range(oxide, oxide, (0, 0, np.sqrt(2) * distance))
    energy = (mf_mgpp.e_tot - mf_mg.e_tot + oxide["energy"] - mf_o.e_tot
              - 4 * MADELUNG / distance + 6 * w_mgo + 6 * w_oo)
    return energy, oxide, w_mgo, w_oo


low, high = 1.7 / ANG, 2.9 / ANG
best = minimize_scalar(lambda r: doubly_charged(r)[0], bounds=(low, high),
                       method="bounded", options={"xatol": 2e-3})
R = best.x
assert low + 0.05 < R < high - 0.05
e2_hf, oxide, w_mgo, w_oo = doubly_charged(R)
w2 = 6 * w_mgo + 6 * w_oo
assert abs(short_range(mg_2plus, oxide, (0, 0, 25.0))) < 1e-5
w_mgmg = short_range(mg_2plus, mg_2plus, (0, 0, np.sqrt(2) * R))
assert abs(w_mgmg) < 1e-3

sphere = R / MADELUNG
v_sphere = watson_matrix(oxide_mol, sphere)
bound = solve(oxide_mol, v_sphere)
bound_wide = solve(oxide_mol_wide, watson_matrix(oxide_mol_wide, sphere))
assert homo(bound) < 0
gain_free = free.e_tot - free_wide.e_tot
gain_bound = bound.e_tot - bound_wide.e_tot
assert gain_free > 5 * abs(gain_bound)

# Self-energy from the expectation value and from the coupling derivative.
STEP = 0.03
hf_plus = solve(oxide_mol, (1 + STEP) * v_sphere).e_tot
hf_minus = solve(oxide_mol, (1 - STEP) * v_sphere).e_tot
self_derivative = bound.e_tot - (hf_plus - hf_minus) / (2 * STEP)
assert abs(self_derivative - oxide["energy"]) < 2e-4

# ---------- correlated Born-Haber terms ----------
cc_o = ccsd_energy(solve(atom("O", 0, 2, O_FULL)), 1)
cc_om = ccsd_energy(solve(atom("O", -1, 1, O_FULL)), 1)
oxide_full = atom("O", -2, 0, O_FULL)
v_full = watson_matrix(oxide_full, sphere)
cc_sphere = [ccsd_energy(solve(oxide_full, scale * v_full), 1)
             for scale in (1 - STEP, 1.0, 1 + STEP)]
cc_self = cc_sphere[1] - (cc_sphere[2] - cc_sphere[0]) / (2 * STEP)
cc_mg = ccsd_energy(solve(atom("Mg", 0, 0, MG_FULL)), 5)
# With the core frozen, Mg+ has one valence electron and Mg2+ has none.
full_mgp = solve(atom("Mg", 1, 1, MG_FULL)).e_tot
full_mgpp = solve(atom("Mg", 2, 0, MG_FULL)).e_tot
i1, i2 = full_mgp - cc_mg, full_mgpp - full_mgp
a1, a2 = cc_om - cc_o, cc_self - cc_om
assert a1 < 0 < a2
e2 = i1 + i2 + a1 + a2 - 4 * MADELUNG / R + w2
e1_point = i1 + a1 - MADELUNG / R


# ---------- singly charged lattice with its short-range energy ----------
def mean_pair(a, b, distance, axes):
    return np.mean([short_range(a, b, distance * axis, flip)
                    for axis in axes for flip in (False, True)])


def singly_short_range(distance):
    axes = np.eye(3)
    return (6 * mean_pair(mg_plus, o_minus, distance, axes)
            + 8 * mean_pair(mg_plus, o_minus, np.sqrt(3) * distance, axes)
            + 6 * mean_pair(mg_plus, mg_plus, np.sqrt(2) * distance, axes[2:])
            + 3 * mean_pair(mg_plus, mg_plus, 2 * distance, axes[2:]))


singly = []
for factor in (0.8, 1.0, 1.25):
    d = factor * R
    w1 = singly_short_range(d)
    singly.append((d, w1, i1 + a1 - MADELUNG / d + w1))
assert e2 < 0 and e2 < e1_point
assert e2 < min(item[2] for item in singly)
tie_distance = MADELUNG / (i1 + a1 - e2)


# ---------- crossing distance and influence of the sphere ----------
def hf_gap(distance):
    single = (mf_mgp.e_tot - mf_mg.e_tot + mf_om.e_tot - mf_o.e_tot
              - MADELUNG / distance)
    return doubly_charged(distance)[0] - single


crossing = brentq(hf_gap, R, 5.0 / ANG, xtol=2e-3)
assert hf_gap(0.95 * crossing) < 0 < hf_gap(1.05 * crossing)
a2_crossing = doubly_charged(crossing)[1]["energy"] - mf_om.e_tot
e1_hf = e2_hf - hf_gap(R)
varied = [(s, doubly_charged(R, s)[0]) for s in (0.8, 1.25)]
assert all(energy < e1_hf for _, energy in varied)
pair_gap = i2 + a2 + w_mgo - 3 / R

# ---------- numbers for the text ----------
show("Madelung constant, series", MADELUNG, digits=6)
show("Madelung constant, direct sum", madelung_direct, digits=6)
show("Averaged site potential at r=0.6R (units z/R)", average_inside, digits=4)
show("Averaged site potential at r=1.2R (units z/R)", average_outside, digits=4)
show("Free O2- 2p6 above O- (HF)", (free.e_tot - mf_om.e_tot) * EV, "eV")
show("Same with added diffuse p", (free_wide.e_tot - mf_om.e_tot) * EV, "eV")
for exponent, value in escape.items():
    show(f"O- plus far electron, exponent {exponent:.0e} bohr^-2",
         value * EV, "eV", 4)
show("Free O2- highest occupied level", homo(free) * EV, "eV")
show("Same with added diffuse p", homo(free_wide) * EV, "eV")
show("Free O2- rms electron radius", rms_radius(free) * ANG, "angstrom")
show("Same with added diffuse p", rms_radius(free_wide) * ANG, "angstrom")
show("Model MgO nearest-neighbour distance", R * ANG, "angstrom")
show("Watson sphere radius", sphere * ANG, "angstrom")
show("Watson potential depth", 2 / sphere * EV, "eV")
show("O2- in sphere, highest occupied level", homo(bound) * EV, "eV")
show("O2- in sphere, rms electron radius", rms_radius(bound) * ANG, "angstrom")
show("Energy gain from diffuse p, free", gain_free * EV, "eV", 4)
show("Energy gain from diffuse p, in sphere", gain_bound * EV, "eV", 4)
show("I1 of Mg (CCSD)", i1 * EV, "eV")
show("I2 of Mg (frozen core)", i2 * EV, "eV")
show("A1, O to O- (CCSD)", a1 * EV, "eV")
show("A2, O- to O2- in crystal (CCSD)", a2 * EV, "eV")
show("A2 in crystal (HF)", (oxide["energy"] - mf_om.e_tot) * EV, "eV")
show("Short-range energy per Mg2+ O2- pair", w_mgo * EV, "eV")
show("Short-range energy per O2- O2- pair", w_oo * EV, "eV")
show("Short-range energy W2 per formula unit", w2 * EV, "eV")
show("Madelung energy, singly charged", -MADELUNG / R * EV, "eV")
show("Madelung energy, doubly charged", -4 * MADELUNG / R * EV, "eV")
show("Madelung gain 3M/R", 3 * MADELUNG / R * EV, "eV")
show("Cost I2+A2+W2", (i2 + a2 + w2) * EV, "eV")
show("Doubly charged lattice, CCSD ions", e2 * EV, "eV per formula unit")
show("Singly charged lattice, no W1", e1_point * EV, "eV per formula unit")
for d, w1, energy in singly:
    show(f"W1 at R={d * ANG:.3f} angstrom", w1 * EV, "eV")
    show("  singly charged lattice with W1", energy * EV, "eV")
show("Tie distance for singly charged, no W1", tie_distance * ANG, "angstrom")
show("Doubly charged lattice, HF", e2_hf * EV, "eV per formula unit")
show("Singly charged lattice, HF, no W1", e1_hf * EV, "eV per formula unit")
show("Crossing distance, HF, no W1", crossing * ANG, "angstrom")
show("A2 at crossing distance, HF", a2_crossing * EV, "eV")
for scale, energy in varied:
    show(f"Doubly charged, HF, sphere radius x {scale}", energy * EV, "eV")
show("One pair at R: doubly minus singly charged", pair_gap * EV, "eV")
print("all good")
```

Running it gives:

```
Madelung constant, series: 1.747565
Madelung constant, direct sum: 1.747565
Averaged site potential at r=0.6R (units z/R): 1.7476
Averaged site potential at r=1.2R (units z/R): 0.7476
Free O2- 2p6 above O- (HF): 9.096 eV
Same with added diffuse p: 8.402 eV
O- plus far electron, exponent 1e-05 bohr^-2: 0.1377 eV
O- plus far electron, exponent 1e-06 bohr^-2: 0.0435 eV
Free O2- highest occupied level: 5.265 eV
Same with added diffuse p: 3.463 eV
Free O2- rms electron radius: 0.997 angstrom
Same with added diffuse p: 1.301 angstrom
Model MgO nearest-neighbour distance: 2.197 angstrom
Watson sphere radius: 1.257 angstrom
Watson potential depth: 22.912 eV
O2- in sphere, highest occupied level: -11.955 eV
O2- in sphere, rms electron radius: 0.801 angstrom
Energy gain from diffuse p, free: 0.6940 eV
Energy gain from diffuse p, in sphere: 0.0038 eV
I1 of Mg (CCSD): 7.501 eV
I2 of Mg (frozen core): 14.712 eV
A1, O to O- (CCSD): -1.185 eV
A2, O- to O2- in crystal (CCSD): 9.916 eV
A2 in crystal (HF): 11.673 eV
Short-range energy per Mg2+ O2- pair: 0.987 eV
Short-range energy per O2- O2- pair: 0.069 eV
Short-range energy W2 per formula unit: 6.336 eV
Madelung energy, singly charged: -11.456 eV
Madelung energy, doubly charged: -45.824 eV
Madelung gain 3M/R: 34.368 eV
Cost I2+A2+W2: 30.965 eV
Doubly charged lattice, CCSD ions: -8.543 eV per formula unit
Singly charged lattice, no W1: -5.139 eV per formula unit
W1 at R=1.757 angstrom: 23.240 eV
  singly charged lattice with W1: 15.236 eV
W1 at R=2.197 angstrom: 6.256 eV
  singly charged lattice with W1: 1.116 eV
W1 at R=2.746 angstrom: 1.469 eV
  singly charged lattice with W1: -1.379 eV
Tie distance for singly charged, no W1: 1.694 angstrom
Doubly charged lattice, HF: -5.945 eV per formula unit
Singly charged lattice, HF, no W1: -4.299 eV per formula unit
Crossing distance, HF, no W1: 2.886 angstrom
A2 at crossing distance, HF: 10.038 eV
Doubly charged, HF, sphere radius x 0.8: -5.392 eV
Doubly charged, HF, sphere radius x 1.25: -5.700 eV
One pair at R: doubly minus singly charged: 5.949 eV
all good
```
